# Relaxation Frequency, Damping and Maximum Modulation Bandwidth of a Semiconductor Laser: a program that tests the result

```python
"""Small-signal modulation of a single-mode semiconductor laser.

Result under test: linearised carrier-photon rate equations give
  H(w) = wR^2 / (wR^2 - w^2 + i w gamma),   wR^2 ~ vg a S / tau_p,
  gamma = K fR^2 + gamma0,   K ~ 4 pi^2 tau_p (1 + Gamma a_p / a),
and a largest 3 dB bandwidth 2 pi sqrt(2) / K when gamma0 is negligible.

N, S: carrier and photon densities (cm^-3); J: pump rate (cm^-3 s^-1);
vg: group velocity; a = dg/dN; a_p = -dg/dS; Gamma: confinement factor;
tau_p, tau: photon and carrier lifetimes; eps: gain compression (cm^3);
beta: fraction of recombination that emits into the mode.
Model gain: g = a0 (N - Ntr) / (1 + eps S). Lengths in cm, times in s.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

GROUP_INDEX = 4.0
VG = const.c * 100 / GROUP_INDEX
A0, EPS, CONF = 5e-16, 1.5e-17, 0.1
TAU_P, TAU, NTR = 2e-12, 1e-9, 1.8e18
VOLUME, BETA = 1e-11, 1e-4
PI = np.pi


def rates(N, S, J, eps=EPS, tau=TAU, beta=0.0):
    """Right-hand sides of the nonlinear rate equations."""
    gain = A0 * (N - NTR) / (1 + eps * S)
    dN = J - N / tau - VG * gain * S
    dS = CONF * VG * gain * S - S / TAU_P + CONF * beta * N / tau
    return dN, dS


def operating_point(S, **par):
    """Carrier density and pump rate that hold photon density S steady."""
    N = brentq(lambda n: rates(n, S, 0.0, **par)[1], NTR, 1e21)
    return N, -rates(N, S, 0.0, **par)[0]


def jacobian(S, **par):
    """Complex-step derivatives of the rate equations at steady state."""
    N, J = operating_point(S, **par)
    col_n = np.imag(rates(N + 1j, S, J, **par))
    col_s = np.imag(rates(N, S + 1j, J, **par))
    return np.column_stack([col_n, col_s])


def frequency_and_damping(S, **par):
    """fR in Hz and gamma in 1/s from the numerical Jacobian."""
    m = jacobian(S, **par)
    return np.sqrt(np.linalg.det(m)) / (2 * PI), -np.trace(m)


def response(f, m):
    """Photon response to pump modulation, normalised to f = 0."""
    drive = np.array([1.0, 0.0])
    ac = np.linalg.solve(2j * PI * f * np.eye(2) - m, drive)[1]
    return ac / np.linalg.solve(-m, drive)[1]


def bandwidth(S, **par):
    m = jacobian(S, **par)
    return brentq(lambda f: abs(response(f, m))**2 - 0.5, 0.0, 1e13)


def best_bandwidth(**par):
    """Search over photon density for the largest bandwidth."""
    r = minimize_scalar(lambda x: -bandwidth(10**x, **par) / 1e9,
                        bounds=(14, 18), method="bounded",
                        options={"xatol": 1e-7})
    return 10**r.x, -r.fun * 1e9


def exact_k(eps=EPS, tau=TAU):
    t_eps = eps / (VG * A0)
    return 4 * PI**2 * (TAU_P + t_eps) / (1 + t_eps / tau)


def predicted_maximum(eps=EPS, tau=TAU):
    """Largest bandwidth with the constant damping 1/tau retained.

    Holds for tau > tau_p if the laser can reach the optimum fR;
    where gain compression keeps fR below it, this is an upper bound.
    """
    kappa = exact_k(eps, tau) / (4 * PI**2)
    e = kappa / tau
    return np.sqrt((1 - e) + np.hypot(1 - e, e)) / (2 * PI * kappa)


# Symbolic linearisation for arbitrary gain g(N,S) and recombination R(N).
n, s, j, v, c, tp, t, a, ap = sp.symbols("n s j v c tp t a ap", positive=True)
g = sp.Function("g")(n, s)
R = sp.Function("R")(n)
flow = sp.Matrix([j - R - v * g * s, c * v * g * s - s / tp])
M = flow.jacobian([n, s])
M = M.subs({sp.diff(g, n): a, sp.diff(g, s): -ap, sp.diff(R, n): 1 / t})
M = M.subs(g, 1 / (c * v * tp))
assert sp.simplify(M.det() - v*a*s/tp * (1 + c*ap*tp/(a*t))) == 0
assert sp.simplify(-M.trace() - 1/t - v*a*s*(1 + c*ap/a)) == 0

# Leading formulas against the numerical linearisation.
T_EPS = EPS / (VG * A0)
K_LEAD = 4 * PI**2 * (TAU_P + T_EPS)
S_REF = 5e15
N_ref, J_ref = operating_point(S_REF)
a_ref = A0 / (1 + EPS * S_REF)
ap_ref = A0 * (N_ref - NTR) * EPS / (1 + EPS * S_REF)**2
fr_ref, gam_ref = frequency_and_damping(S_REF)
fr_lead = np.sqrt(VG * a_ref * S_REF / TAU_P) / (2 * PI)
assert abs(fr_lead / fr_ref - 1) < 0.005
assert abs(4*PI**2*TAU_P*(1 + CONF*ap_ref/a_ref) / K_LEAD - 1) < 1e-9

# Damping is a straight line in fR^2, with and without compression.
grid = np.geomspace(1e15, 2e17, 12)
fits = []
for eps in (EPS, 0.0):
    data = np.array([frequency_and_damping(x, eps=eps) for x in grid])
    x_fit, y_fit = (data[:, 0] / 1e9)**2, data[:, 1] / 1e9
    slope, offset = np.polyfit(x_fit, y_fit, 1)
    assert np.max(abs(slope * x_fit + offset - y_fit)) < 1e-6 * y_fit.max()
    assert abs(slope * 1e-9 / exact_k(eps) - 1) < 1e-6
    assert abs(offset * 1e9 * TAU - 1) < 1e-4
    fits.append((slope, offset))
assert abs(fits[0][0] * 1e-9 / K_LEAD - 1) < 0.01

# Nonlinear time integration under a weakly modulated current.
DEPTH = 1e-3
dS = 1e-4 * S_REF
static_slope = 2 * dS / (operating_point(S_REF + dS)[1]
                         - operating_point(S_REF - dS)[1])
time_rows = []
for ratio in (0.5, 1.0, 1.5):
    f = ratio * fr_ref
    w, wr = 2 * PI * f, 2 * PI * fr_ref

    def driven(time, y):
        pump = J_ref * (1 + DEPTH * np.cos(w * time))
        dn, ds = rates(y[0] * N_ref, y[1] * S_REF, pump)
        return [dn / N_ref, ds / S_REF]

    start = 1e-9
    times = start + np.arange(640) / 64 / f
    sol = solve_ivp(driven, (0, start + 10 / f), [1.0, 1.0],
                    method="DOP853", t_eval=times, rtol=1e-10, atol=1e-12)
    assert sol.success
    amp = 2 * np.mean((sol.y[1] - 1) * np.exp(-1j * w * times)) * S_REF
    measured = amp / (static_slope * DEPTH * J_ref)
    formula = wr**2 / (wr**2 - w**2 + 1j * w * gam_ref)
    assert abs(measured - formula) < 2e-3 * abs(formula)
    time_rows.append((f, measured, formula))

# Position of the response peak, and the weakly damped bandwidth.
m_ref = jacobian(S_REF)
peak = minimize_scalar(lambda f: -abs(response(f * 1e9, m_ref)),
                       bounds=(0.1 * fr_ref / 1e9, 2 * fr_ref / 1e9),
                       method="bounded", options={"xatol": 1e-7})
f_peak = np.sqrt(fr_ref**2 - gam_ref**2 / (8 * PI**2))
assert abs(peak.x * 1e9 / f_peak - 1) < 1e-4
f_ring = abs(np.linalg.eigvals(m_ref)[0].imag) / (2 * PI)
assert abs(f_ring / np.sqrt(fr_ref**2 - gam_ref**2/(16*PI**2)) - 1) < 1e-8
S_LOW = 5e14
low_ratio = bandwidth(S_LOW) / frequency_and_damping(S_LOW)[0]
assert abs(low_ratio / np.sqrt(1 + np.sqrt(2)) - 1) < 0.02

# Maximum bandwidth by direct search over photon density.
S_opt, f_max = best_bandwidth()
f_lead = 2 * PI * np.sqrt(2) / K_LEAD
fr_opt, gam_opt = frequency_and_damping(S_opt)
damping_ratio = gam_opt / (2 * PI * fr_opt)
assert abs(f_max / predicted_maximum() - 1) < 1e-6
assert abs(f_max / f_lead - 1) < 0.01
assert abs(damping_ratio / np.sqrt(2) - 1) < 0.01
eps_s = 2 * TAU_P * T_EPS / (TAU_P**2 + T_EPS**2)
assert abs(EPS * S_opt / eps_s - 1) < 0.02
S_HIGH = 2e17
assert bandwidth(S_HIGH) < f_max and bandwidth(S_REF) < f_max
TAU_SHORT = 20e-12
f_short = best_bandwidth(tau=TAU_SHORT)[1]
assert abs(f_short / predicted_maximum(tau=TAU_SHORT) - 1) < 1e-6
f_nocomp = best_bandwidth(eps=0.0)[1]
assert abs(f_nocomp / (np.sqrt(2) / (2 * PI * TAU_P)) - 1) < 0.01

# Spontaneous emission into the mode.
N_sp = operating_point(S_REF, beta=BETA)[0]
extra = frequency_and_damping(S_REF, beta=BETA)[1] - gam_ref
extra_formula = CONF * BETA * N_sp / (TAU * S_REF) / (1 + EPS * S_REF)
assert abs(extra / extra_formula - 1) < 1e-3
f_max_sp = best_bandwidth(beta=BETA)[1]
assert abs(f_max_sp / f_max - 1) < 1e-3

print("INPUTS")
print(f"group index {GROUP_INDEX:.1f}; group velocity {VG:.4e} cm/s")
print(f"a0 {A0:.2e} cm^2; compression eps {EPS:.2e} cm^3")
print(f"confinement {CONF:.2f}; transparency density {NTR:.2e} cm^-3")
print(f"tau_p {TAU_P*1e12:.2f} ps; tau {TAU*1e9:.2f} ns")
print(f"active volume {VOLUME:.1e} cm^3; beta where used {BETA:.1e}")
print("REFERENCE POINT")
print(f"photon density {S_REF:.2e} cm^-3")
print(f"carrier density {N_ref:.4e} cm^-3")
print(f"threshold gain {1/(CONF*VG*TAU_P):.2f} cm^-1")
print(f"differential gain a {a_ref:.4e} cm^2; a_p {ap_ref:.4e} cm^2")
print(f"fR leading formula {fr_lead/1e9:.3f} GHz")
print(f"fR full linearisation {fr_ref/1e9:.3f} GHz")
print(f"damping gamma {gam_ref/1e9:.3f} ns^-1")
print(f"free ringing frequency {f_ring/1e9:.3f} GHz")
print(f"response peak {peak.x:.3f} GHz; peak |H| {-peak.fun:.4f}")
print("DAMPING LAW")
print(f"tau_eps = eps/(vg a0) {T_EPS*1e12:.4f} ps")
print(f"K leading formula {K_LEAD*1e9:.5f} ns")
print(f"K fitted to linearised equations {fits[0][0]:.5f} ns")
print(f"gamma0 fitted {fits[0][1]:.4f} ns^-1")
print(f"K fitted without compression {fits[1][0]:.5f} ns")
print("TIME INTEGRATION: f (GHz), |H|, phase (deg); formula |H|, phase")
for f, h, p in time_rows:
    print(f"{f/1e9:.3f}  {abs(h):.4f} {np.degrees(np.angle(h)):.2f}"
          f"  {abs(p):.4f} {np.degrees(np.angle(p)):.2f}")
print("S (cm^-3), I (mA), fR (GHz), gamma (ns^-1), f3dB (GHz)")
for S in (S_LOW, 1e15, S_REF, 2e16, S_opt, S_HIGH):
    current = const.e * VOLUME * operating_point(S)[1] * 1e3
    fr, gam = frequency_and_damping(S)
    print(f"{S:.3e} {current:.2f} {fr/1e9:.3f} {gam/1e9:.3f}"
          f" {bandwidth(S)/1e9:.3f}")
print(f"f3dB/fR at lowest S {low_ratio:.4f};"
      f" undamped limit {np.sqrt(1+np.sqrt(2)):.4f}")
print("MAXIMUM BANDWIDTH")
print(f"2 pi sqrt(2)/K with leading K {f_lead/1e9:.3f} GHz")
print(f"search over photon density {f_max/1e9:.3f} GHz")
print(f"formula retaining gamma0 {predicted_maximum()/1e9:.3f} GHz")
print(f"gamma/omega_R at optimum {damping_ratio:.4f}")
print(f"eps*S at optimum: search {EPS*S_opt:.4f}, formula {eps_s:.4f}")
print(f"carrier density at optimum {operating_point(S_opt)[0]:.3e} cm^-3")
print(f"maximum without compression, search {f_nocomp/1e9:.3f} GHz")
print(f"carrier lifetime {TAU_SHORT*1e12:.1f} ps: search"
      f" {f_short/1e9:.3f} GHz, formula"
      f" {predicted_maximum(tau=TAU_SHORT)/1e9:.3f} GHz")
print("SPONTANEOUS EMISSION INTO THE MODE")
print(f"extra damping at reference point {extra/1e9:.5f} ns^-1")
print(f"maximum bandwidth with beta {f_max_sp/1e9:.3f} GHz")
print("every check passed")
```

Printed output:

```
INPUTS
group index 4.0; group velocity 7.4948e+09 cm/s
a0 5.00e-16 cm^2; compression eps 1.50e-17 cm^3
confinement 0.10; transparency density 1.80e+18 cm^-3
tau_p 2.00 ps; tau 1.00 ns
active volume 1.0e-11 cm^3; beta where used 1.0e-04
REFERENCE POINT
photon density 5.00e+15 cm^-3
carrier density 3.2343e+18 cm^-3
threshold gain 667.13 cm^-1
differential gain a 4.6512e-16 cm^2; a_p 9.3088e-15 cm^2
fR leading formula 14.858 GHz
fR full linearisation 14.887 GHz
damping gamma 53.314 ns^-1
free ringing frequency 14.270 GHz
response peak 13.625 GHz; peak |H| 1.8304
DAMPING LAW
tau_eps = eps/(vg a0) 4.0028 ps
K leading formula 0.23698 ns
K fitted to linearised equations 0.23604 ns
gamma0 fitted 1.0000 ns^-1
K fitted without compression 0.07896 ns
TIME INTEGRATION: f (GHz), |H|, phase (deg); formula |H|, phase
7.444  1.2464 -20.81  1.2464 -20.81
14.887  1.7545 -90.00  1.7545 -90.00
22.331  0.6603 -145.63  0.6603 -145.63
S (cm^-3), I (mA), fR (GHz), gamma (ns^-1), f3dB (GHz)
5.000e+14 9.04 4.863 6.582 7.494
1.000e+15 13.06 6.852 12.081 10.498
5.000e+15 45.24 14.887 53.314 21.789
2.000e+16 165.88 27.076 174.037 34.083
5.370e+16 436.92 37.646 335.522 37.533
2.000e+17 1613.61 48.812 563.370 35.407
f3dB/fR at lowest S 1.5410; undamped limit 1.5538
MAXIMUM BANDWIDTH
2 pi sqrt(2)/K with leading K 37.496 GHz
search over photon density 37.533 GHz
formula retaining gamma0 37.533 GHz
gamma/omega_R at optimum 1.4185
eps*S at optimum: search 0.8055, formula 0.7997
carrier density at optimum 4.209e+18 cm^-3
maximum without compression, search 112.427 GHz
carrier lifetime 20.0 ps: search 39.493 GHz, formula 39.493 GHz
SPONTANEOUS EMISSION INTO THE MODE
extra damping at reference point 0.00602 ns^-1
maximum bandwidth with beta 37.533 GHz
every check passed
```
